# Why a clamped circular bulge cannot be a uniformly stretched spherical cap: test program

```python
"""
Claim under test: a pressurised circular film with a clamped rim cannot be a
spherical cap under uniform equibiaxial stretch. The rim has zero added hoop
strain, and curvature forbids uniform strain even if the rim may slide.

Symbols: E modulus, nu Poisson ratio, t thickness, a radius, P pressure,
sigma0 prestress, h central deflection, rho = r/a.
Scaled quantities: omega^3 = P a/(E t), deflection = a omega w,
stress = E omega^2 n, strain = omega^2 e, n0 = scaled prestress.
Membrane equation: n'' + 3 n'/rho = -1/(8 n^2), w' = -rho/(2 n),
hoop stress = (rho n)'. Universal curve: n = nc g(rho nc^(-3/2)).
"""
import numpy as np
import sympy as sp
from numpy.polynomial import legendre
from scipy.integrate import solve_ivp, solve_bvp
from scipy.optimize import brentq, root

# ---------- universal membrane curve: g, g', and integral of x/(2g) ----------
x_start = 1e-3
curve = solve_ivp(
    lambda x, y: [y[1], -3*y[1]/x - 1/(8*y[0]**2), x/(2*y[0])],
    (x_start, 4.3), [1 - x_start**2/64, -x_start/32, x_start**2/4],
    method="DOP853", rtol=1e-12, atol=1e-14, max_step=0.05, dense_output=True)
assert curve.success


class Membrane:
    """Small-slope membrane; rim_strain is the added hoop strain at the rim."""

    def __init__(self, n0, nu, rim_strain=0.0):
        self.n0, self.nu = n0, nu
        target = (1 - nu)*n0 + rim_strain

        def rim_error(x):
            g, dg, _ = curve.sol(x)
            return x**(-2/3)*((1 - nu)*g + x*dg) - target
        self.x1 = brentq(rim_error, 1e-2, 4.3, xtol=1e-14)
        self.nc = self.x1**(-2/3)
        self.h = self.nc**2*curve.sol(self.x1)[2]

    def at(self, rho):
        """deflection, radial stress, hoop stress, radial strain, hoop strain"""
        g, dg, m = curve.sol(np.asarray(rho, float)*self.x1)
        radial = self.nc*g
        hoop = radial + rho*self.nc*self.x1*dg
        dr, dh = radial - self.n0, hoop - self.n0
        return (self.h - self.nc**2*m, radial, hoop,
                dr - self.nu*dh, dh - self.nu*dr)


# ---------- independent road: stationary elastic energy, polynomial basis ----
def basis(rho, count):
    x = 2*rho**2 - 1
    p = np.array([legendre.legval(x, np.eye(count)[i]) for i in range(count)])
    dp = np.array([legendre.legval(x, legendre.legder(np.eye(count)[i]))
                   for i in range(count)])
    chi = (1 - rho**2)*p
    dchi = -2*rho*p + (1 - rho**2)*4*rho*dp
    return chi, dchi


def energy_solution(n0, nu, rim_displacement=0.0, count=8):
    nodes, weights = legendre.leggauss(50)
    rho, weights = (nodes + 1)/2, weights/2
    chi, dchi = basis(rho, count)

    def state(c, points, f, df):
        slope = c[:count] @ df
        hoop_strain = rim_displacement + c[count:] @ f
        radial_strain = (rim_displacement + c[count:] @ (f + points*df)
                         + slope**2/2)
        nr = n0 + (radial_strain + nu*hoop_strain)/(1 - nu**2)
        nh = n0 + (hoop_strain + nu*radial_strain)/(1 - nu**2)
        return slope, nr, nh

    def virtual_work(c):
        slope, nr, nh = state(c, rho, chi, dchi)
        vertical = (dchi*(nr*slope) - chi) @ (weights*rho)
        inplane = ((chi + rho*dchi)*nr + chi*nh) @ (weights*rho)
        return np.concatenate([vertical, inplane])

    guess = np.zeros(2*count)
    guess[0] = 0.6
    answer = root(virtual_work, guess, tol=1e-12)
    assert np.max(np.abs(virtual_work(answer.x))) < 1e-8
    ends = np.array([0.0, 1.0])
    f, df = basis(ends, count)
    _, nr, nh = state(answer.x, ends, f, df)
    return np.array([answer.x[:count] @ f[:, 0], nr[0], nr[1], nh[1]])


def membrane_summary(m):
    _, nr, nh, _, _ = m.at(np.array([0.0, 1.0]))
    return np.array([m.h, nr[0], nr[1], nh[1]])


# ---------- independent road: finite rotations, pressure normal to the film --
def finite_rotation_deflection(omega, m):
    p, pre, nu = omega**3, m.n0*omega**2, m.nu

    def rhs(s, y):
        r, _, horizontal = y
        vertical = p*r*r/2
        force = np.hypot(horizontal, vertical)
        tension, hoop_strain = force/s, r/s - 1
        radial_strain = (1 - nu**2)*(tension - pre) - nu*hoop_strain
        hoop_tension = pre + nu*(tension - pre) + hoop_strain
        stretch = 1 + radial_strain
        return [stretch*horizontal/force, -stretch*vertical/force,
                hoop_tension - p*r*stretch*vertical/force]

    def shoot(centre_strain):
        s0 = 1e-3
        start = [(1 + centre_strain)*s0, 0.0,
                 (pre + centre_strain/(1 - nu))*s0]
        return solve_ivp(rhs, (s0, 1), start, method="DOP853",
                         rtol=1e-11, atol=1e-15).y[:, -1]

    guess = (m.nc - m.n0)*(1 - nu)*omega**2
    centre = brentq(lambda e: shoot(e)[0] - 1, 0.9*guess, 1.1*guess,
                    xtol=1e-15)
    s0 = 1e-3
    missing = p*s0**2/(4*(pre + centre/(1 - nu)))
    return (missing - shoot(centre)[1])/omega


# ---------- plate with bending: clamp layer at the rim ----------------------
def plate_with_bending(m, beta):
    nu, left = m.nu, 0.01
    mesh = np.concatenate([np.linspace(left, 0.98, 150),
                           1 - np.geomspace(0.02, 1e-5, 200)[1:], [1.0]])
    w, nr, nh, _, _ = m.at(mesh)
    layer = beta/np.sqrt(nr[-1])
    slope = -mesh/(2*nr)*(1 - np.exp(-(1 - mesh)/layer))
    guess = np.array([slope, beta*np.gradient(slope, mesh), nr,
                      (nh - nr)/mesh, w])

    def rhs(x, y):
        f, b, n, dn, _ = y
        return np.array([b/beta, (n*f + x/2)/beta - b/x + beta*f/x**2,
                         dn, -3*dn/x - f**2/(2*x**2), f])

    def ends(l, r):
        return np.array([l[0] - left*l[1]/beta, l[3] + l[0]**2/(8*left),
                         r[0], r[3] + (1 - nu)*(r[2] - m.n0), r[4]])
    s = solve_bvp(rhs, ends, mesh, guess, tol=1e-5, max_nodes=20000)
    assert s.success, s.message
    return s.y[4, 0] - s.y[0, 0]*left/2, s.y[1, -1]/beta, layer


# ---------- symbolic check of the compatibility relation --------------------
r = sp.symbols("r", positive=True)
u_f, w_f = sp.Function("u")(r), sp.Function("w")(r)
e_r, e_h = sp.diff(u_f, r) + sp.diff(w_f, r)**2/2, u_f/r
assert sp.simplify(r*sp.diff(e_h, r) + e_h - e_r
                   + sp.diff(w_f, r)**2/2) == 0

# ---------- worked example: rough silicon nitride window --------------------
E, nu, t, a = 250e9, 0.25, 100e-9, 1e-3
sigma0, P = 200e6, 5e3
omega = (P*a/(E*t))**(1/3)
n0 = sigma0/(E*omega**2)
MPa, um = E*omega**2/1e6, a*omega*1e6
film = Membrane(n0, nu)
cap_h = brentq(lambda h: 4*n0*h + 8*h**3/(3*(1 - nu)) - 1, 0, 2)
cap_strain = 2*cap_h**2/3
cap_stress = n0 + cap_strain/(1 - nu)

# stress equation against energy stationarity: clamped, no prestress, sliding
hencky = Membrane(0.0, nu)
sliding = Membrane(n0, nu, cap_strain)
energy_gap = 0.0
for m, args in ((film, (n0, nu)), (hencky, (0.0, nu)),
                (sliding, (n0, nu, cap_strain))):
    gap = np.max(np.abs(energy_solution(*args)/membrane_summary(m) - 1)
                 if args[0] > 0 or nu > 0 else 0)
    energy_gap = max(energy_gap, gap)
assert energy_gap < 5e-4   # truncation of the polynomial basis

# mean radial strain equals mean of half the squared slope for a fixed rim
q, wq = legendre.leggauss(60)
q, wq = (q + 1)/2, wq/2
_, nr_q, _, er_q, _ = film.at(q)
mean_radial = wq @ er_q
assert abs(mean_radial/(wq @ ((q/(2*nr_q))**2/2)) - 1) < 1e-7

# prestress-dominated limits; remaining error is of order h^2/n0
for v in (0.0, 0.25, 0.45):
    m = Membrane(5.0, v)
    _, nr, nh, _, _ = m.at(np.array([0.0, 1.0]))
    h2 = m.h**2
    assert abs((nr[0] - 5)/h2/((3 - v)/(4*(1 - v))) - 1) < 5e-3
    assert abs((nr[1] - 5)/h2/(1/(2*(1 - v))) - 1) < 5e-3
    assert abs((nr[0] - nr[1])/h2/0.25 - 1) < 5e-3
    assert abs((nr[1] - nh[1])/h2/0.5 - 1) < 5e-3
    assert abs((1 - 20*m.h)/m.h**3/((5 - v)/(2*(1 - v))) - 1) < 5e-3
    assert abs(m.at(0.5)[0]/m.h - 0.75) < 1e-3


def cubic(m):
    return (1 - 4*m.n0*m.h)/m.h**3


cap_cubic = 8/(3*(1 - nu))
strong_prestress = Membrane(5.0, nu)

# a sliding rim does not make the film equibiaxial
slide = membrane_summary(sliding)
assert slide[2] - slide[3] > 0.05

# small-slope theory: error must fall as the square of the slope
h_finite = finite_rotation_deflection(omega, film)
shift = h_finite/film.h - 1
shift_small = finite_rotation_deflection(omega/3, film)/film.h - 1
assert abs(shift) < 0.01
assert abs(shift/shift_small - 9) < 0.5

# bending layer at the clamp
beta = t/(a*omega*np.sqrt(12*(1 - nu**2)))
h_plate, rim_curvature, layer = plate_with_bending(film, beta)
rim_n = film.at(1.0)[1]
rim_slope = 1/(2*rim_n)
assert abs(rim_curvature/(rim_slope/layer) - 1) < 0.02
assert abs(h_plate/film.h - 1) < 0.01
bend_stress = E/(1 - nu**2)*t/2*omega*rim_curvature/a/1e6
surface_stress = rim_n*MPa + bend_stress

# rough inputs for use conditions
expansion_mismatch, warming, strength = 1e-6, 10.0, 5000.0
thermal = E/(1 - nu)*expansion_mismatch*warming/1e6

print(f"modulus E = {E/1e9:.0f} GPa, Poisson ratio = {nu}")
print(f"thickness = {t*1e9:.0f} nm, radius = {a*1e3:.1f} mm")
print(f"prestress = {sigma0/1e6:.0f} MPa, pressure = {P/1e3:.1f} kPa")
print(f"scale omega = {omega:.5f}, scaled prestress n0 = {n0:.4f}")
print(f"universal curve: rim x1 = {film.x1:.4f}, centre nc = {film.nc:.4f}")
print(f"deflection, membrane solution = {film.h*um:.3f} um")
print(f"deflection, cap model = {cap_h*um:.3f} um")
print(f"cap deflection error = {100*(cap_h/film.h-1):.2f} %")
print(f"cap strain (also hoop at rim) = {cap_strain*omega**2:.4e}")
print(f"cap stress everywhere = {cap_stress*MPa:.1f} MPa")
print(f"rim displacement cap needs = {cap_strain*omega**2*a*1e9:.1f} nm")
print(f"true mean radial strain = {mean_radial*omega**2:.4e}")
print("r/a, w/h, parabola, radial MPa, hoop MPa, radial e-4, hoop e-4")
for x in (0.0, 0.25, 0.5, 0.75, 1.0):
    w, nr, nh, er, eh = film.at(x)
    print(f"{x:.2f} {abs(w/film.h):.4f} {1-x*x:.4f} {nr*MPa:.1f} "
          f"{nh*MPa:.1f} {er*omega**2*1e4:.3f} {abs(eh)*omega**2*1e4:.3f}")
_, nr1, nh1, _, _ = film.at(1.0)
print(f"added rim stress, hoop/radial = {(nh1-n0)/(nr1-n0):.4f}")
print("rim slid outward by the cap's displacement:")
print(f"  centre stress = {slide[1]*MPa:.1f} MPa")
print(f"  rim radial = {slide[2]*MPa:.1f} MPa, hoop = {slide[3]*MPa:.1f} MPa")
print("cubic load coefficient P a^4/(E t h^3), linear part removed:")
print(f"  cap = {cap_cubic:.4f}")
print(f"  prestress-dominated formula = {(5-nu)/(2*(1-nu)):.4f}")
print(f"  computed at n0 = 5: {cubic(strong_prestress):.4f}")
print(f"  this example = {cubic(film):.4f}")
print(f"  no prestress (Hencky) = {cubic(hencky):.4f}")
print("apparent modulus / true modulus if the cap formula is used:")
print(f"  prestress-dominated = {3*(5-nu)/16:.4f}")
print(f"  this example = {cubic(film)/cap_cubic:.4f}")
print(f"  no prestress = {cubic(hencky)/cap_cubic:.4f}")
print(f"apparent modulus, example = {E/1e9*cubic(film)/cap_cubic:.1f} GPa")
print(f"largest relative gap to energy method = {energy_gap:.1e}")
print(f"rim slope = {rim_slope*omega:.4f} rad")
print(f"finite-deformation shift of deflection (forces linear in stretches) = {100*shift:.3f} %")
print(f"same shift at one third of omega = {100*shift_small:.4f} %")
print(f"bending layer width at clamp = {layer*a*1e9:.0f} nm")
print(f"bending shift of deflection = {100*(h_plate/film.h-1):.3f} %")
print(f"radial bending stress at clamp surface = {bend_stress:.0f} MPa")
print(f"total radial surface stress at clamp = {surface_stress:.0f} MPa")
print(f"assumed rough strength = {strength:.0f} MPa, "
      f"fraction used = {surface_stress/strength:.2f}")
print(f"assumed expansion mismatch = {expansion_mismatch:.0e} /K, "
      f"warming = {warming:.0f} K")
print(f"thermal stress change, size = {thermal:.1f} MPa")
print("all tests passed")
```

Printed output:

```
modulus E = 250 GPa, Poisson ratio = 0.25
thickness = 100 nm, radius = 1.0 mm
prestress = 200 MPa, pressure = 5.0 kPa
scale omega = 0.05848, scaled prestress n0 = 0.2339
universal curve: rim x1 = 2.8137, centre nc = 0.5017
deflection, membrane solution = 31.240 um
deflection, cap model = 30.615 um
cap deflection error = -2.00 %
cap strain (also hoop at rim) = 6.2487e-04
cap stress everywhere = 408.3 MPa
rim displacement cap needs = 624.9 nm
true mean radial strain = 6.7047e-04
r/a, w/h, parabola, radial MPa, hoop MPa, radial e-4, hoop e-4
0.00 1.0000 1.0000 429.0 429.0 6.870 6.870
0.25 0.9415 0.9375 425.7 419.0 6.837 6.502
0.50 0.7631 0.7500 415.4 387.8 6.740 5.356
0.75 0.4555 0.4375 397.6 331.7 6.589 3.291
1.00 0.0000 0.0000 370.8 242.7 6.407 0.000
added rim stress, hoop/radial = 0.2500
rim slid outward by the cap's displacement:
  centre stress = 540.5 MPa
  rim radial = 505.6 MPa, hoop = 432.6 MPa
cubic load coefficient P a^4/(E t h^3), linear part removed:
  cap = 3.5556
  prestress-dominated formula = 3.1667
  computed at n0 = 5: 3.1668
  this example = 3.2809
  no prestress (Hencky) = 3.3883
apparent modulus / true modulus if the cap formula is used:
  prestress-dominated = 0.8906
  this example = 0.9227
  no prestress = 0.9530
apparent modulus, example = 230.7 GPa
largest relative gap to energy method = 5.8e-07
rim slope = 0.0674 rad
finite-deformation shift of deflection (forces linear in stretches) = 0.077 %
same shift at one third of omega = 0.0086 %
bending layer width at clamp = 774 nm
bending shift of deflection = -0.060 %
radial bending stress at clamp surface = 1160 MPa
total radial surface stress at clamp = 1531 MPa
assumed rough strength = 5000 MPa, fraction used = 0.31
assumed expansion mismatch = 1e-06 /K, warming = 10 K
thermal stress change, size = 3.3 MPa
all tests passed
```
